# The ideal 1/3 charge gap in GaAs at 10 tesla

## Definitions and conventions

Electrons of charge $-e$ and effective mass $m$ move in a plane, in a perpendicular magnetic field of magnitude $B$. They repel through a medium of relative permittivity $\epsilon$, and a uniform positive background makes the layer neutral. The units of length and energy are

$$l=\sqrt{\frac{\hbar}{eB}},\qquad E_C=\frac{e^2}{4\pi\epsilon_0\epsilon l}.$$

In Gaussian notation $E_C$ is written $e^2/(\epsilon l)$.

The charge gap $\Delta$ is the energy needed to create, at fixed $B$, a quasihole of charge $+e/3$ and a quasielectron of charge $-e/3$ infinitely far apart. It belongs to the ideal model: zero thickness, no disorder, lowest Landau level only, all spins parallel. The estimate is

$$\Delta=C\,E_C,\qquad C\approx0.1 .$$

The gap is the large-wavevector limit of the neutral collective mode. The first correction to that limit is the attraction between the two charges, and it is needed to extract $C$ from the neutral mode of a small system.

## The scale of length and the density

In the gauge $\mathbf A=(0,Bx,0)$, an orbital with wavevector $k_y$ along $y$ obeys

$$H=\frac{p_x^2}{2m}+\frac{(\hbar k_y+eBx)^2}{2m}
=\frac{p_x^2}{2m}+\frac{m\omega_c^2}{2}(x+k_yl^2)^2,\qquad \omega_c=\frac{eB}{m}.$$

This is an oscillator centred at $-k_yl^2$. Its ground state has mean square displacement $\hbar/(2m\omega_c)=l^2/2$, so $l$ is the size of the orbital.

In a sample of sides $L_x,L_y$ the allowed $k_y$ are spaced by $2\pi/L_y$, and the centres by $2\pi l^2/L_y$. The number of centres in $L_x$ is $L_xL_y/(2\pi l^2)$. With one third of the orbitals filled,

$$n=\frac{1}{3}\,\frac{1}{2\pi l^2}=\frac{eB}{3h}.$$

In the lowest Landau level every electron has the same kinetic energy, which cancels from the gap at fixed electron number. Only the repulsion is left. Writing $\mathbf r=l\boldsymbol\rho$ turns each pair term into

$$\frac{e^2}{4\pi\epsilon_0\epsilon|\mathbf r_i-\mathbf r_j|}
=\frac{E_C}{|\boldsymbol\rho_i-\boldsymbol\rho_j|}.$$

The orbitals and the background density, expressed in $\boldsymbol\rho$, contain no further parameter. Hence $\Delta/E_C$ is a pure number at filling 1/3, and the ideal gap grows as $\sqrt B$.

## The estimate at 10 tesla

For GaAs take the rough value $\epsilon=12.9$. At $B=10$ T, $l=8.113$ nm and $n=8.06\times10^{10}$ cm$^{-2}$. The Coulomb energy is $E_C=13.76$ meV, or $E_C/k_B=159.7$ K. Therefore

$$\Delta\approx0.1\times13.76\ \text{meV}=1.38\ \text{meV},\qquad
\frac{\Delta}{k_B}\approx0.1\times159.7\ \text{K}=16.0\ \text{K}.$$

The remaining question is where the coefficient 0.1 comes from and how well it is known.

## The pair at large separation

Consider a quasihole at $\mathbf r_1$ with charge $q=e/3$ and a quasielectron at $\mathbf r_2$ with charge $-q$. At large separation they can be treated as drifting guiding centres, for which electric and magnetic forces balance:

$$\mathbf F_1+q\dot{\mathbf r}_1\times\mathbf B=0,\qquad
\mathbf F_2-q\dot{\mathbf r}_2\times\mathbf B=0.$$

The mutual forces satisfy $\mathbf F_1+\mathbf F_2=0$. Adding the equations gives $q(\dot{\mathbf r}_1-\dot{\mathbf r}_2)\times\mathbf B=0$, so the separation $d$ is constant and the pair moves as a unit.

Its speed is $U'(d)/(qB)$, where $U(d)$ is the interaction energy. The same speed is the group velocity $\hbar^{-1}U'(d)\,\mathrm dd/\mathrm dk$ of a mode with wavevector $k$. Equating the two,

$$\frac{\mathrm dd}{\mathrm dk}=\frac{\hbar}{qB}=\frac{3\hbar}{eB}=3l^2,
\qquad d=3kl^2 .$$

The scalar equation alone would allow an added constant. To exclude it, let weak external forces with sum $\mathbf F_{\rm ext}$ act on the pair. Adding the two balance equations then gives $\mathbf F_{\rm ext}=-q(\dot{\mathbf r}_1-\dot{\mathbf r}_2)\times\mathbf B$, and this force changes the wavevector at the rate $\hbar\dot{\mathbf k}=\mathbf F_{\rm ext}$. Hence $\hbar\mathbf k=-q(\mathbf r_1-\mathbf r_2)\times\mathbf B$ up to a constant vector. That vector is zero, because a half-turn of the plane reverses both $\mathbf k$ and $\mathbf r_1-\mathbf r_2$. The magnitudes give $\hbar k=qBd$, with no added constant.

The attraction is $U=-q^2/(4\pi\epsilon_0\epsilon d)=-E_Cl/(9d)$. Substituting $d=3kl^2$, the energy $\omega(k)$ of the neutral mode, in energy units, is

$$\omega(k)\simeq E_C\left[C-\frac{1}{27\,kl}\right],\qquad kl\gg1 .$$

The first term is the charge gap and the second is its first correction. The factor 27 combines 9 from the product of the charges with 3 from the separation.

The next electrostatic term comes from the internal structure of the charges. Let each have a rotationally symmetric charge distribution with second moment $s_i$, defined as the integral of charge density times squared distance, divided by the total charge. The charge density can change sign within one distribution, so $s_i$ need not be positive and is not a measure of size. Averaging a smooth function $f$ over the two distributions adds, to leading order, $\tfrac14(s_1+s_2)\nabla^2f$. In the plane,

$$\nabla^2\frac1d=\frac{2}{d^3}-\frac{1}{d^3}=\frac1{d^3}.$$

This term therefore falls as $d^{-3}$. The coefficient needs care. At fixed $k$ the separation of the guiding centres is sharp, whereas the density of a localised charge also contains the spread of its guiding centre, and that spread must be left out of $s_i$. For the electron–hole pair at filling 1, a localised orbital has second moment $2l^2$, which would give $l^2/d^3$, while the exact attraction is proportional to $1/d+l^2/(2d^3)+\cdots$. Mutual polarisation enters later. Within the lowest Landau level a uniform field acts only on the sum of the guiding centres. This sum commutes with the repulsion, so a uniform field does not deform a charge. Deformation needs the field gradient, which is of order $d^{-3}$ at the other charge, and the induced energy is quadratic in it, of order $d^{-6}$. The expansion fails when $d$ is comparable with the size of the charges.

## Finding $C$ on a sphere

A sphere has no edge, which makes it suitable for small systems. Let $2Q$ flux quanta pass through its surface. Flux quantisation gives $4\pi R^2B=2Qh/e$, hence $R^2=Ql^2$. The lowest level has $2Q+1$ orbitals, and the interaction uses the straight chord between electrons.

With spinor coordinates $(u_i,v_i)$ for electron $i$, the Laughlin state is $\prod_{i<j}(u_iv_j-v_iu_j)^3$. Each electron appears in $N-1$ factors, each to the third power. Since its orbital must have degree $2Q$ in $(u_i,v_i)$,

$$2Q=3(N-1).$$

This state vanishes as the cube of the separation, so it costs nothing if only pairs of relative angular momentum 1 repel. A diagonalisation with that repulsion, for five electrons, gave zero energy at 12 flux quanta to within $10^{-9}$ of the pair strength. At 11 quanta the lowest energy exceeded $10^{-3}$ of the pair strength.

### Charges made by changing the flux

Keep $N$ fixed and change the flux by $s=+1$ or $-1$. Uniform fluid on the new sphere would contain $N_f$ electrons, with $3(N_f-1)=3(N-1)+s$. Thus

$$N_f=N+\eta,\qquad \eta=s/3 .$$

For $s=+1$ one third of an electron is missing, which is a quasihole of charge $+e/3$. For $s=-1$ there is one third too many, which is a quasielectron.

The background must neutralise the fluid far from the localised charge, so it has $N_f$ units of charge. Let $\bar V$ be the interaction averaged over the sphere. The electron–background and background–background energies add to

$$-NN_f\bar V+\tfrac12N_f^2\bar V
=\left[-N^2-N\eta+\tfrac12N^2+N\eta+\tfrac12\eta^2\right]\bar V
=-\tfrac12(N^2-\eta^2)\bar V .$$

For the chord $r=2Rt$ the fraction of area in $\mathrm dt$ is $2t\,\mathrm dt$. In units with $e^2/(4\pi\epsilon_0\epsilon)=1$, this gives $\bar V=\int_0^1 2t\,\mathrm dt/(2Rt)=1/R$.

The fluid on a small sphere is also denser than the planar value $1/(6\pi l^2)$. The length $l_f$ that corresponds to the actual fluid density follows from

$$\frac{N_f}{4\pi Ql^2}=\frac1{6\pi l_f^2}
\quad\Longrightarrow\quad
l_f^2=\frac{2Q}{3N_f}\,l^2=\left(1-\frac1{N_f}\right)l^2 .$$

An energy in units of $E_C$ is multiplied by $l_f/l$ to express it in the Coulomb unit built from $l_f$. With energies $E_s$ corrected in this way,

$$C_N=E_{+1}+E_{-1}-2E_0 .$$

The energy of the uniform fluid nearly cancels. If it has the form $F(N_f)=uN_f+a+b/N_f$, the combination $F(N+\tfrac13)+F(N-\tfrac13)-2F(N)$ is approximately $F''(N)/9=2b/(9N^3)$. The remaining effect of curvature on the localised charges is taken to be proportional to $1/R^2$, hence to $1/N$. This is an assumption of the extrapolation.

Exact diagonalisation in the lowest level gives

$$C_4,\ldots,C_7=0.1176,\ 0.1155,\ 0.1121,\ 0.1109,$$

and a straight line in $1/N$ reaches $0.1017$ at $1/N=0$.

### Charges separated in a neutral system

A second value follows without changing the flux. The charged states used above have total angular momentum $N/2$. For seven electrons this was tested for both signs of charge: the lowest energy at $L=7/2$ agreed with the unrestricted minimum within $10^{-6}E_C$.

Angular momentum in a radial field points along the radius for one sign of charge and against it for the other. Two opposite charges therefore have the largest total, $L=N$, when they sit at opposite poles. Their separation is $2R$.

For the neutral sphere $R=l\sqrt{3(N-1)/2}$ and $l_f=l\sqrt{(N-1)/N}$, so $R/l_f=\sqrt{3N/2}$. With $k=L/R=N/R$,

$$3kl_f=\frac{3N}{\sqrt{3N/2}}=\sqrt{6N}=\frac{2R}{l_f}.$$

The planar relation $d=3kl^2$ thus holds at this point of the sphere if $l_f$ is the length. The attraction to be added back is $1/(9\sqrt{6N})$. It falls as $N^{-1/2}$, more slowly than the curvature correction, and must be removed before a line in $1/N$ is drawn.

For $N=7$ the neutral energy is $0.0942$ and the attraction is $1/(9\sqrt{42})=0.0171$. Their sum is $0.111$, close to the flux result $0.1109$. For $N=4$ to 7 the corrected values are $0.1232$, $0.1192$, $0.1137$ and $0.1114$, and they extrapolate to $0.0952$.

The two extrapolations differ by $0.0065$, or 6% of the larger. They correspond to 16.2 K and 15.2 K. This spread is an indication of the uncertainty from four small systems, not a bound. The intercepts also depend on the sizes and the form of the fit. For $N=8$ the two methods give $0.1096$ and $0.1099$. A line through $N=5$ to 8 reaches $0.0998$ and $0.0938$, and a quadratic in $1/N$ through $N=4$ to 8 reaches $0.0966$ and $0.0916$. These shifts of up to $0.005$ support $C\approx0.1$ but no third digit.

## The roton minimum and the limit of the expansion

The neutral branch for seven electrons is

| $kl_f$ | energy / Coulomb unit |
|---|---|
| 0.62 | 0.1196 |
| 0.93 | 0.0959 |
| 1.23 | 0.0748 |
| 1.54 | 0.0844 |
| 1.85 | 0.0979 |
| 2.16 | 0.0942 |

The minimum near $kl_f=1.23$ is the magnetoroton. Its energy corresponds to about 12 K, a value for $N=7$ that has not been extrapolated. It lies below the charge gap, but a roton is neutral and does not by itself supply separated charges.

The asymptotic formula can be compared with this branch by using the gap of the same system, $0.1109$. At $kl_f=2.16$ it gives $0.1109-0.0171=0.0938$, against $0.0942$. At $1.85$ it gives $0.0909$, against $0.0979$. At $0.62$ it gives $0.051$, against $0.1196$, and has failed altogether.

The formula rises steadily with $k$, whereas the computed energy drops between the last two points. The leading attraction cannot produce that drop. Its cause has not been determined here, and it depends on system size: between the last two points the energy rises for $N=5$, from $0.0876$ to $0.0989$, and falls only from $0.0943$ to $0.0939$ for $N=8$.

## A second limit: a thin layer

In a hard-walled well of width $w$ the electron density across the layer is $(2/w)\cos^2(\pi z/w)$. The repulsion is then the average of $1/\sqrt{r^2+\zeta^2}$ over $\zeta=z-z'$. With $x=z/w$,

$$\langle z^2\rangle=w^2\int_{-1/2}^{1/2}x^2(1+\cos2\pi x)\,\mathrm dx
=w^2\left(\frac1{12}-\frac1{2\pi^2}\right).$$

The positions are independent with zero mean, so $\langle\zeta^2\rangle=2\langle z^2\rangle=0.0653\,w^2$. For $r\gg w$,

$$\left\langle\frac1{\sqrt{r^2+\zeta^2}}\right\rangle
\simeq\frac1r-\frac{\langle\zeta^2\rangle}{2r^3}.$$

The first correction to the repulsion energy is of order $w^2$. A background of the same thickness adds a term linear in $w$ to the total energy, but this term cancels from the gap at fixed fluid density. The coefficient of $w^2$ is finite because the probability of finding two parallel-spin electrons at distance $r$ vanishes at least as fast as $r^2\,r\,\mathrm dr$ (as $r^6\,r\,\mathrm dr$ in the Laughlin state), which makes the integral of $r^{-3}$ converge at small $r$. The next term of the expansion, $\zeta^4/r^5$, would diverge there. The region $r\sim w$ then contributes at order $w^3$.

A width of 25 nm is $3.08\,l$ at 10 T, which looks far from thin. The root mean square $\zeta$ is only $0.256\,w=6.4$ nm, or $0.79\,l$. This is still not small, so the gap was recomputed with the full averaged interaction. The extrapolated coefficient falls from $0.1017$ to $0.0894$, a reduction of 12%, and the gap becomes 14.3 K. A line through $N=5$ to 8 gives $0.0878$ and 14.0 K instead, with the same 12% reduction.

## Reversed spin

Parallel spins are an assumption. A quasielectron may instead contain one reversed spin, which lowers the Coulomb energy and costs the Zeeman energy $|g|\mu_BB$. For the same four sizes, the gap with this quasielectron and a polarised quasihole is $0.0737$, $0.0737$, $0.0736$ and $0.0735$ before the Zeeman energy is added. It extrapolates to $0.0733$.

With the rough value $|g|=0.44$ the Zeeman energy is 2.96 K. At zero thickness the competing gap is

$$0.0733\times159.7\ \text{K}+2.96\ \text{K}=14.7\ \text{K}.$$

This is 1.6 K below the polarised value of 16.2 K from the same method. It is 0.5 K below the other polarised value, 15.2 K, which is less than the spread between the two methods. The calculation therefore favours the reversed spin at 10 T without settling the order. The 16 K estimate should be called the spin-polarised gap, not the lowest possible charge gap.

The order changes with field because $E_C\propto\sqrt B$ and the Zeeman energy is proportional to $B$. Equality requires

$$(C-0.0733)E_C(B_*)=|g|\mu_BB_*,\qquad
B_*=10\ \text{T}\left[\frac{(C-0.0733)\,159.7\ \text{K}}{2.96\ \text{K}}\right]^2 .$$

The two values of $C$ give $B_*$ of about 24 T and 14 T, and other fits that include $N=8$ for the polarised gap give values from 10 to 25 T. The wide range reflects the small difference of coefficients, which is then squared. These fields are for zero thickness, and a finite well width changes them. For the 25 nm well at 10 T the reversed-spin coefficient extrapolates to $0.0669$, which gives 13.6 K against the polarised 14.3 K. Quasiholes with a reversed spin, and excitations with more reversed spins, have not been considered.

## Landau-level mixing

Neglecting higher Landau levels is justified when $\kappa=E_C/(\hbar\omega_c)$ is small. In second-order perturbation theory each matrix element is proportional to $E_C$ and each denominator to $\hbar\omega_c$. The gap then has the form

$$\Delta=E_C\,(C+C_1\kappa+\cdots)
=CE_C+C_1\frac{E_C^2}{\hbar\omega_c}+\cdots .$$

Since both $E_C^2$ and $\hbar\omega_c$ are proportional to $B$, the first correction is independent of field, while the leading term grows as $\sqrt B$. The ideal result is approached at high field, but slowly, because $\kappa\propto B^{-1/2}$.

For $m=0.067$ electron masses, $\hbar\omega_c=17.3$ meV at 10 T and $\kappa=0.80$. This is not a small parameter. The coefficient $C_1$ has not been calculated here, so no corrected gap can be quoted from $\kappa$ alone.

## Comparison with a real GaAs well

The permittivity, mass, $g$ factor and width used here are rough typical values for a GaAs quantum well, and the density is within the usual range. A measured activation gap at this filling can be well below 16 K, roughly several kelvin. Finite width accounts for a reduction of about 2 K of the polarised gap in this model, and of about 1 K of the reversed-spin gap. Disorder broadens the levels: a chosen quantum lifetime of 5 ps gives $\hbar/(\tau_qk_B)=1.5$ K. That number sets a scale and is not a derived reduction of the gap. The hard-wall subband spacing is 27 meV, about twice $E_C$, so distortion of the well state by the interaction is a further neglected effect. These corrections are not independent and should not simply be added.

In a transport measurement the gap enters with a factor of one half. Thermal equilibrium between pairs and the fluid makes the product of quasihole and quasielectron densities proportional to $e^{-\Delta/k_BT}$. At the centre of the plateau the two densities are equal, so each varies as $e^{-\Delta/2k_BT}$, apart from prefactors that vary more slowly. If conduction is proportional to the number of carriers, it has the same exponential. For the 16 K estimate at 1 K the factor is $e^{-8.0}=3.4\times10^{-4}$. This reading fails when carriers hop between localised states, or when $k_BT$ is no longer small compared with $\Delta$.

The inputs and the main computed results are collected in the numerical output.

## Table of computed values

```
Magnetic field: 10.0 T
Relative permittivity: 12.9
Effective mass: 0.067 electron masses
Magnitude of g factor: 0.44
Magnetic length: 8.113 nm
Density at filling 1/3: 8.060e+10 cm^-2
Coulomb energy: 13.759 meV
Coulomb energy / kB: 159.66 K
Chosen ideal gap coefficient: 0.10 Coulomb units
Estimated ideal gap: 1.376 meV
Estimated ideal gap / kB: 15.97 K
Electron numbers in diagonalisation: [4, 5, 6, 7]
Gap from flux change (Coulomb units): 0.1176  0.1155  0.1121  0.1109
Gap from separated pair (Coulomb units): 0.1232  0.1192  0.1137  0.1114
Extrapolated gap, flux change: 0.1017 Coulomb units
Extrapolated gap, separated pair: 0.0952 Coulomb units
Extrapolated flux-change gap / kB: 16.24 K
Ground energy per electron, N=7: -0.4108 Coulomb units
Neutral branch N=7, wavevector times l: 0.6172  0.9258  1.2344  1.5430  1.8516  2.1602
Neutral branch N=7, energy (Coulomb units): 0.1196  0.0959  0.0748  0.0844  0.0979  0.0942
Roton minimum N=7: L = 4, energy 0.0748 Coulomb units
Roton minimum N=7 / kB: 11.95 K
Well width: 25.0 nm
Well width / magnetic length: 3.081
Gap with thickness (Coulomb units): 0.1026  0.1009  0.0980  0.0970
Extrapolated gap with thickness: 0.0894 Coulomb units
Extrapolated gap with thickness / kB: 14.28 K
Reduction by thickness: 12.1 percent
Reversed-spin gap without Zeeman (Coulomb units): 0.0737  0.0737  0.0736  0.0735
Extrapolated reversed-spin gap: 0.0733 Coulomb units
Zeeman energy / kB: 2.96 K
Reversed-spin gap with Zeeman / kB: 14.66 K
Cyclotron energy: 17.28 meV
Coulomb energy / cyclotron energy: 0.796
Hard-wall subband spacing: 26.94 meV
Chosen quantum lifetime: 5.0 ps
Level width hbar/lifetime / kB: 1.53 K
Temperature of use: 1.0 K
Activation factor exp(-gap/2kT), estimate: 3.41e-04
```
